**Dimer domains and the period of diffraction oscillations on Si(001)**

The program calculates the specular amplitudes $r_A$ and $r_B$ of model surfaces with dimers along [110] and $[1\bar10]$, and the growth curves that follow when successive layers exchange them; $R=|r|^2$ is the reflectivity. It asserts that the amplitudes agree for a beam along [010], also for uniformly buckled dimers, and that reversing a 2° azimuth error exchanges the domains. It compares the beam solver with direct integration for thin slabs and with the first-order formula for a weak potential, and asserts that the domain contrast begins at second order. The Fourier formulas for the one-layer and two-layer parts are tested against explicit sums over exposed levels. At 10000 eV and 1.3°, the output gives $R_A=0.025$ and $R_B=0.151$ along [110], but 0.360 for both along [010]. The two-layer Fourier modulus is 0.0255 along [110] and zero to rounding error along [010]. Further output gives the convergence shifts and the effects of minority domains, buckling, vibration, overlapping layer filling with an uneven deposition rate, and terrace edges.

## Numerical check

```python
"""
Result under test: on Si(001) the two dimer domains A (dimers along [110]) and
B (dimers along [1-10]) have identical specular electron reflection amplitudes
when the beam runs along [010], but not along [110]. Layer-by-layer growth,
which exchanges A and B at each layer, then gives a one-layer period along
[010] and a two-layer period along [110].

Symbols: x along [110], y along [1-10], z outward; a = cubic lattice constant;
side = a/sqrt(2), surface square; d = a/4, layer height; gamma0 = normal wave
number in vacuum; phase = 2*gamma0*d; r = specular amplitude referred to the
unrelaxed top layer; R = |r|^2. Lengths in angstrom, energies in eV.
The atoms are a two-Gaussian model with rough silicon-like parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

# ---- chosen model parameters -------------------------------------------
a = 5.43
energy = 10000.0
glance = 1.3
inner_potential = 12.0
absorption = 0.1
weights = (0.7, 0.3)
widths = (0.8, 0.25)
dimer_length = 2.3
buckling = 0.35
depth_main = 28
step_main = 0.06

# ---- derived quantities -------------------------------------------------
side = a / np.sqrt(2)
d = a / 4
rest = const.m_e * const.c**2 / const.e
hbarc = const.hbar * const.c / const.e * 1e10
k = np.sqrt(energy**2 + 2 * energy * rest) / hbarc
to_wave = 2 * rest * (1 + energy / rest) / hbarc**2
atom_strength = -inner_potential * (1 + 1j * absorption) * a**3 / 8 * to_wave
pull = (side - dimer_length) / 2
drop = d - np.sqrt(d**2 - pull**2)   # keeps the back-bond length
AZ110, AZ010 = 0.0, -45.0            # beam azimuth from x, degrees

# one atom of each of the four layers, in cubic coordinates
cubic = np.array([[0, 0, 0], [.25, .25, .25], [.5, 0, .5], [.75, .25, .75]])
offsets = np.column_stack((cubic[:, 0] + cubic[:, 1],
                           cubic[:, 0] - cubic[:, 1])) % 1.0


def dimer_axis(layer):
    """0 for x, 1 for y: dimers form at right angles to the back bonds."""
    bond = (offsets[layer % 4] - offsets[(layer - 1) % 4]) % 1.0
    return 1 if bond[0] > 0.1 else 0


def crystal(cells, depth, top, tilt=0.0, strip=0):
    """Atoms of a slab; rows j < strip carry one further layer."""
    atoms = []
    for layer in range(top - depth + 1, top + 2):
        for i in range(cells[0]):
            for j in range(cells[1]):
                local_top = top + 1 if j < strip else top
                if layer > local_top:
                    continue
                pos = np.array([i, j], float) + offsets[layer % 4]
                pos = pos * side
                z = (layer - top) * d
                if layer == local_top:
                    axis = dimer_axis(layer)
                    sign = 1 if (i, j)[axis] % 2 == 0 else -1
                    pos[axis] += sign * pull
                    z += sign * tilt - drop
                atoms.append([pos[0], pos[1], z])
    return np.array(atoms)


def choose_beams(cells, azimuth, par_max, perp_max):
    unit = 2 * np.pi / (np.array(cells) * side)
    phi = np.radians(azimuth)
    top = [int((par_max + perp_max) / u) + 1 for u in unit]
    m = np.array([(p, q) for p in range(-top[0], top[0] + 1)
                  for q in range(-top[1], top[1] + 1)])
    g = m * unit
    par = g @ np.array([np.cos(phi), np.sin(phi)])
    perp = g @ np.array([-np.sin(phi), np.cos(phi)])
    keep = (abs(par) <= par_max) & (abs(perp) <= perp_max)
    return m[keep], unit


def potential_table(cells, atoms, m, unit, z, blur=0.0):
    """Fourier coefficients of the potential at heights z, and their index."""
    diff = m[:, None, :] - m[None, :, :]
    code = (diff[..., 0] * 100000 + diff[..., 1]).ravel()
    _, first, inverse = np.unique(code, return_index=True,
                                  return_inverse=True)
    q = diff.reshape(-1, 2)[first] * unit
    waves = np.exp(-1j * atoms[:, :2] @ q.T)
    q2 = (q**2).sum(axis=1)
    table = 0
    for w, b0 in zip(weights, widths):
        b = np.sqrt(b0**2 + blur**2)
        shape = np.exp(-(z[:, None] - atoms[None, :, 2])**2 / (2 * b * b))
        shape = shape / (np.sqrt(2 * np.pi) * b)
        table = table + w * shape @ (waves * np.exp(-q2 * b * b / 2))
    area = cells[0] * cells[1] * side**2
    return atom_strength / area * table, inverse.reshape(len(m), len(m))


def normal_squares(m, unit, angle, azimuth):
    phi = np.radians(azimuth)
    K = k * np.cos(np.radians(angle)) * np.array([np.cos(phi), np.sin(phi)])
    return k**2 - ((K + m * unit)**2).sum(axis=1)


def reflect(cells, atoms, azimuth, angle=glance, offset=0.0, par_max=1.7,
            perp_max=6.6, step=step_main, strength=1.0, blur=0.0):
    """Specular amplitude by stable ratio propagation of all beams."""
    m, unit = choose_beams(cells, azimuth, par_max, perp_max)
    kz2 = normal_squares(m, unit, angle, azimuth + offset)
    z = np.arange(atoms[:, 2].min() - 5, atoms[:, 2].max() + 5, step)
    table, index = potential_table(cells, atoms, m, unit, z, blur)
    table = table * strength
    one = np.eye(len(m))
    half = (12 / (1 + step**2 * kz2 / 12) - 10) / 2
    up = half + 1j * np.sqrt((1 - half**2).astype(complex))
    ratio = np.diag(1 / up)
    for row in table:
        T = step**2 / 12 * (row[index] - np.diag(kz2))
        ratio = 12 * np.linalg.inv(one - T) - 10 * one - np.linalg.inv(ratio)
    zero = int(np.where((m == 0).all(axis=1))[0][0])
    source = one[:, zero]
    r = np.linalg.solve(ratio - np.diag(up), (np.diag(1 / up) - ratio) @ source)
    return r[zero] * np.exp(-2j * k * np.sin(np.radians(angle)) * z[-1])


def reflect_ode(cells, atoms, azimuth, angle, perp_max):
    """The same amplitude by direct integration; few beams, thin slab."""
    m, unit = choose_beams(cells, azimuth, 0.01, perp_max)
    n = len(m)
    kz2 = normal_squares(m, unit, angle, azimuth)
    gam = np.sqrt(kz2.astype(complex))
    low, high = atoms[:, 2].min() - 5, atoms[:, 2].max() + 5

    def slope(z, y):
        y = y.reshape(2, n, n)
        tab, idx = potential_table(cells, atoms, m, unit, np.array([z]))
        return np.array([y[1], (tab[0][idx] - np.diag(kz2)) @ y[0]]).ravel()

    start = np.array([np.eye(n), np.diag(-1j * gam)], complex).ravel()
    end = solve_ivp(slope, (low, high), start, method="DOP853", rtol=1e-8,
                    atol=1e-10, max_step=0.3).y[:, -1].reshape(2, n, n)
    scaled = end[1] / (1j * gam[:, None])
    matrix = (end[0] + scaled) @ np.linalg.inv(end[0] - scaled)
    zero = int(np.where((m == 0).all(axis=1))[0][0])
    return matrix[zero, zero] * np.exp(-2j * gam[zero] * high)


def growth(t, r_even, r_odd, phase, front=1.0):
    """Intensity at time t, in mean layer periods: sum over exposed levels.

    Each level fills linearly during front periods. For front = 1, t is the
    number of layers deposited; for front = 1.5 the total deposition rate
    alternates between 2/3 and 4/3 of its mean, so t is only a time.
    """
    def fill(n):
        return np.clip((t - n + 1 + (front - 1) / 2) / front, 0, 1)
    amp = 0
    for n in range(-6, 10):
        r = r_even if n % 2 == 0 else r_odd
        amp = amp + (fill(n) - fill(n + 1)) * r * np.exp(-1j * n * phase)
    return abs(amp)**2


cellA, cellB = (2, 1), (1, 2)
A = crystal(cellA, depth_main, 0)
B = crystal(cellB, depth_main, 1)
gamma0 = k * np.sin(np.radians(glance))
phase = 2 * gamma0 * d
assert [dimer_axis(n) for n in range(4)] == [0, 1, 0, 1]

# ---- solver against direct integration ---------------------------------
thinA, thinB = crystal(cellA, 3, 0), crystal(cellB, 3, 1)
solver_error = 0.0
for cell, slab in ((cellA, thinA), (cellB, thinB)):
    fast = reflect(cell, slab, AZ110, par_max=0.01, perp_max=1.7)
    slow = reflect_ode(cell, slab, AZ110, glance, 1.7)
    solver_error = max(solver_error, abs(fast - slow) / abs(slow))
assert solver_error < 5e-3

# ---- single scattering cannot tell the domains apart --------------------
weak = []
for s in (1e-3, 1e-4):
    pair = [reflect(c, x, AZ110, angle=2.0, par_max=0.01, strength=s)
            for c, x in ((cellA, thinA), (cellB, thinB))]
    weak.append(abs(pair[0] - pair[1]) / abs(pair[0]))
g2 = k * np.sin(np.radians(2.0))
form = sum(w * np.exp(-2 * (g2 * b)**2) for w, b in zip(weights, widths))
born = (1e-4 * atom_strength * form / (2j * g2 * 2 * side**2)
        * np.exp(-2j * g2 * thinA[:, 2]).sum())
born_error = abs(pair[0] - born) / abs(born)
assert born_error < 1e-2
assert 8 < weak[0] / weak[1] < 12

# ---- the two azimuths, all multiple scattering --------------------------
rA, rB = reflect(cellA, A, AZ110), reflect(cellB, B, AZ110)
sA, sB = reflect(cellA, A, AZ010), reflect(cellB, B, AZ010)
RA, RB, SA, SB = [abs(v)**2 for v in (rA, rB, sA, sB)]
mirror_error = abs(sA - sB) / abs(sA)
assert mirror_error < 1e-7
assert abs(rA - rB) / abs(rA) > 1e-2

# ---- off the mirror azimuth ---------------------------------------------
off = 2.0
oA = reflect(cellA, A, AZ010, offset=off)
oB = reflect(cellB, B, AZ010, offset=off)
oBm = reflect(cellB, B, AZ010, offset=-off)
off_difference = abs(oA - oB) / abs(oA)
assert abs(oA - oBm) / abs(oA) < 1e-7
assert off_difference > 1e-6

# ---- buckled dimers -----------------------------------------------------
tA = crystal(cellA, depth_main, 0, buckling)
tB = crystal(cellB, depth_main, 1, buckling)
tBm = crystal(cellB, depth_main, 1, -buckling)
uA, uB, uBm = (reflect(cellA, tA, AZ010), reflect(cellB, tB, AZ010),
               reflect(cellB, tBm, AZ010))
buckled_error = max(abs(uA - uB), abs(uA - uBm)) / abs(uA)
assert buckled_error < 1e-7
TA = abs(reflect(cellA, tA, AZ110))**2
TB = abs(reflect(cellB, tB, AZ110))**2

# ---- growth curves and their Fourier coefficients -----------------------
t = (np.arange(8000) + 0.5) / 4000


def coefficient(curve, layers):
    return np.mean(curve * np.exp(-2j * np.pi * t / layers))


def closed(p, q, ph):
    P, Q, c = abs(p)**2, abs(q)**2, np.conj(p) * q
    two = 2 / np.pi**2 * (P - Q) - 8j / np.pi**3 * np.sin(ph) * c.imag
    one = ((P + Q) / 2 - np.cos(ph) * c.real) / np.pi**2
    return two, one


for ph in (phase, 1.0, 4.4):
    curve = growth(t, rA, rB, ph)
    two, one = closed(rA, rB, ph)
    assert abs(coefficient(curve, 2) - two) < 1e-5 * (RA + RB)
    assert abs(coefficient(curve, 1) - one) < 1e-5 * (RA + RB)
    th = t[:4000]
    gap = ((1 - 2 * th) * (RA - RB) + 4 * th * (1 - th) * np.sin(ph)
           * (np.conj(rA) * rB).imag)
    assert np.allclose(curve[:4000] - curve[4000:], gap, atol=1e-10)
curve110, curve010 = growth(t, rA, rB, phase), growth(t, sA, sB, phase)
two110, one110 = [abs(coefficient(curve110, n)) for n in (2, 1)]
two010, one010 = [abs(coefficient(curve010, n)) for n in (2, 1)]
assert two110 > 1000 * two010
assert one010 > 1000 * two010
# equal reflectivity but unequal reflection phase still doubles the period
phase_only = growth(t, 0.2, 0.2 * np.exp(0.5j), 1.0)
assert abs(coefficient(phase_only, 2)) > 1e-3 * phase_only.mean()
# minority domain in the starting surface, separate large regions
swapped = growth(t, rB, rA, phase)
mixed = [abs(coefficient(w * curve110 + (1 - w) * swapped, 2)) / two110
         for w in (0.9, 0.5)]
assert abs(mixed[0] - 0.8) < 1e-6 and mixed[1] < 1e-6
# each layer fills linearly over 1.5 periods; total deposition rate uneven
rough110 = growth(t, rA, rB, phase, 1.5)
rough010 = growth(t, sA, sB, phase, 1.5)
rough_two = abs(coefficient(rough110, 2))
rough_one = abs(coefficient(rough110, 1))
assert np.allclose(rough010[:4000], rough010[4000:], atol=1e-8)

# ---- convergence along [110] -------------------------------------------
mean_R = (RA + RB) / 2


def shift(pair, base):
    return max(abs(abs(p)**2 - b) for p, b in zip(pair, base)) / mean_R


flatA = reflect(cellA, A, AZ110, par_max=0.01)
flatB = reflect(cellB, B, AZ110, par_max=0.01)
flat = (abs(flatA)**2, abs(flatB)**2)
more_zones = (reflect(cellA, A, AZ110, par_max=3.3),
              reflect(cellB, B, AZ110, par_max=3.3))
zone_shift = shift(more_zones, (RA, RB))
side_shift = shift((reflect(cellA, A, AZ110, par_max=0.01, perp_max=9.9),
                    reflect(cellB, B, AZ110, par_max=0.01, perp_max=9.9)), flat)
step_shift = shift((reflect(cellA, A, AZ110, par_max=0.01, step=0.03),
                    reflect(cellB, B, AZ110, par_max=0.01, step=0.03)), flat)
deepA, deepB = crystal(cellA, 40, 0), crystal(cellB, 40, 1)
depth_shift = shift((reflect(cellA, deepA, AZ110, par_max=0.01),
                     reflect(cellB, deepB, AZ110, par_max=0.01)), flat)
assert max(zone_shift, side_shift, step_shift, depth_shift) < 0.1
heat_shift = shift((reflect(cellA, A, AZ110, par_max=0.01, blur=0.1),
                    reflect(cellB, B, AZ110, par_max=0.01, blur=0.1)), flat)

# ---- reflectivities over a range of glancing angles ---------------------
scan = []
for angle in (1.0, 1.6, 2.0, 2.5, 3.0):
    p = reflect(cellA, A, AZ110, angle=angle, par_max=0.01)
    q = reflect(cellB, B, AZ110, angle=angle, par_max=0.01)
    scan.append((angle, abs(p)**2, abs(q)**2))
assert max(abs(p - q) / (p + q) for _, p, q in scan) > 0.05

# ---- area-weighted sum against an explicitly stepped surface ------------
low, high = crystal(cellA, 6, 0), crystal(cellB, 7, 1)
edge = {}
for rows in (8, 20):
    stepped = crystal((2, rows), 6, 0, strip=rows // 2)
    total = 0.0
    for angle in (1.3, 2.0):
        opt = dict(angle=angle, par_max=0.01, perp_max=3.5, step=0.08)
        p, q = reflect(cellA, low, AZ110, **opt), reflect(cellB, high, AZ110, **opt)
        ph = 2 * k * np.sin(np.radians(angle)) * d
        whole = reflect((2, rows), stepped, AZ110, **opt)
        added = (p + q * np.exp(-1j * ph)) / 2
        total += abs(whole - added)**2 / ((abs(p)**2 + abs(q)**2) / 2)
    edge[rows] = np.sqrt(total / 2)
assert edge[20] < edge[8]

# ---- printed numbers ----------------------------------------------------
print(f"lattice constant: {a:.2f} angstrom; surface square side: {side:.3f} angstrom")
print(f"one layer: {d:.4f} angstrom = {d/10:.5f} nm")
print(f"two layers: {2*d:.4f} angstrom = {2*d/10:.5f} nm")
print(f"beam energy: {energy:.0f} eV; glancing angle: {glance:.1f} degrees")
print(f"wave number k: {k:.3f} 1/angstrom; normal part: {gamma0:.4f} 1/angstrom")
print(f"phase between adjacent levels: {np.degrees(phase):.2f} degrees")
print(f"mean inner potential: {inner_potential:.1f} eV; absorptive: {inner_potential*absorption:.1f} eV")
print(f"atom Gaussians: weights {weights}, widths {widths} angstrom")
print(f"dimer length: {dimer_length:.2f}; inward pull: {pull:.3f}; drop: {drop:.3f} angstrom")
print(f"slab: {depth_main} layers; integration step: {step_main:.2f} angstrom")
print(f"solver vs direct integration, relative: {solver_error:.1e}")
print(f"weak potential vs first-order formula, relative: {born_error:.1e}")
print(f"A-B relative difference, potential x 1e-3: {weak[0]:.3e}")
print(f"A-B relative difference, potential x 1e-4: {weak[1]:.3e}")
print(f"[110] R_A (dimers along beam): {RA:.5f}")
print(f"[110] R_B (dimers across beam): {RB:.5f}")
print(f"[110] phase of r_B/r_A: {np.degrees(np.angle(rB/rA)):.2f} degrees")
print(f"[010] R_A: {SA:.5f}; R_B: {SB:.5f}")
print(f"[010] relative amplitude difference: {mirror_error:.1e}")
print(f"{off:.0f} degrees off [010], relative amplitude difference: {off_difference:.2e}")
points = np.array([0, 0.5, 1, 1.5, 2])
print("layers grown:   ", " ".join(f"{v:8.1f}" for v in points))
print("[110] intensity:", " ".join(f"{v:8.5f}" for v in growth(points, rA, rB, phase)))
print("[010] intensity:", " ".join(f"{v:8.5f}" for v in growth(points, sA, sB, phase)))
print(f"[110] Fourier moduli: two-layer {two110:.6f}, one-layer {one110:.6f}")
print(f"[010] Fourier moduli: two-layer {two010:.1e}, one-layer {one010:.6f}")
for angle, p, q in scan:
    print(f"[110] zeroth zone, {angle:.1f} degrees: R_A {p:.5f}, R_B {q:.5f}")
print(f"[110] zeroth zone, {glance:.1f} degrees: R_A {flat[0]:.5f}, R_B {flat[1]:.5f}")
print("shifts below are the larger of A and B, relative to mean R")
print(f"shift, more Laue zones: {zone_shift:.2e}")
print(f"shift, more side beams: {side_shift:.2e}")
print(f"shift, half step: {step_shift:.2e}; shift, 40 layers: {depth_shift:.2e}")
print(f"shift, added rms vibration 0.1 angstrom: {heat_shift:.2e}")
print(f"buckling +-{buckling:.2f} angstrom, [110]: R_A {TA:.5f}, R_B {TB:.5f}")
print(f"buckling, [010] relative amplitude difference: {buckled_error:.1e}")
print(f"two-layer part left, 90 % A start: {mixed[0]:.3f}; 50 % A: {mixed[1]:.1e}")
print(f"layers filling over 1.5 periods, uneven flux, [110]: two-layer {rough_two:.6f}, one-layer {rough_one:.6f}")
for rows in (8, 20):
    print(f"terrace width {rows/2*side:.1f} angstrom: edge error / rms amplitude {edge[rows]:.3f}")
print("no test failed")
```

Printed output:

```
lattice constant: 5.43 angstrom; surface square side: 3.840 angstrom
one layer: 1.3575 angstrom = 0.13575 nm
two layers: 2.7150 angstrom = 0.27150 nm
beam energy: 10000 eV; glancing angle: 1.3 degrees
wave number k: 51.482 1/angstrom; normal part: 1.1680 1/angstrom
phase between adjacent levels: 181.69 degrees
mean inner potential: 12.0 eV; absorptive: 1.2 eV
atom Gaussians: weights (0.7, 0.3), widths (0.8, 0.25) angstrom
dimer length: 2.30; inward pull: 0.770; drop: 0.239 angstrom
slab: 28 layers; integration step: 0.06 angstrom
solver vs direct integration, relative: 1.5e-05
weak potential vs first-order formula, relative: 1.1e-03
A-B relative difference, potential x 1e-3: 2.688e-02
A-B relative difference, potential x 1e-4: 2.732e-03
[110] R_A (dimers along beam): 0.02510
[110] R_B (dimers across beam): 0.15093
[110] phase of r_B/r_A: -61.11 degrees
[010] R_A: 0.35962; R_B: 0.35962
[010] relative amplitude difference: 1.4e-13
2 degrees off [010], relative amplitude difference: 1.37e-02
layers grown:         0.0      0.5      1.0      1.5      2.0
[110] intensity:  0.02510  0.02994  0.15093  0.02835  0.02510
[010] intensity:  0.35962  0.00008  0.35962  0.00008  0.35962
[110] Fourier moduli: two-layer 0.025503, one-layer 0.011929
[010] Fourier moduli: two-layer 1.7e-14, one-layer 0.072858
[110] zeroth zone, 1.0 degrees: R_A 0.01945, R_B 0.07687
[110] zeroth zone, 1.6 degrees: R_A 0.04714, R_B 0.18275
[110] zeroth zone, 2.0 degrees: R_A 0.01302, R_B 0.03923
[110] zeroth zone, 2.5 degrees: R_A 0.00056, R_B 0.00984
[110] zeroth zone, 3.0 degrees: R_A 0.00235, R_B 0.02686
[110] zeroth zone, 1.3 degrees: R_A 0.02484, R_B 0.15178
shifts below are the larger of A and B, relative to mean R
shift, more Laue zones: 1.14e-03
shift, more side beams: 1.09e-02
shift, half step: 4.19e-06; shift, 40 layers: 1.12e-04
shift, added rms vibration 0.1 angstrom: 3.03e-01
buckling +-0.35 angstrom, [110]: R_A 0.01063, R_B 0.14728
buckling, [010] relative amplitude difference: 2.4e-13
two-layer part left, 90 % A start: 0.800; 50 % A: 7.0e-17
layers filling over 1.5 periods, uneven flux, [110]: two-layer 0.012031, one-layer 0.001685
terrace width 15.4 angstrom: edge error / rms amplitude 0.183
terrace width 38.4 angstrom: edge error / rms amplitude 0.055
no test failed
```
